# Cancelling the quadratic smearing error in the energy of a metal: a program that tests the result

```python
# Result under test: at fixed electron number N, with smearing width sigma,
#   (E + F)/2 = E0 - b*sigma**4 + ...,   F = E - sigma*S,
#   F - E0 = -M2*g*sigma**2/2 + b*sigma**4,
#   b = M2**2*g1**2/(8*g) - M4*g2/24   (fixed levels).
# E: internal energy; S: generalized entropy; E0: zero-width energy;
# g, g1, g2: density of states and its derivatives at the Fermi level;
# M2, M4: moments of the even smearing kernel. Energies are in eV.
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import entr, erfc, expit, gamma


def kernel(x, kind):
    if kind == "gauss":
        return np.exp(-x**2) / np.sqrt(np.pi)
    return expit(x) * expit(-x)


def occupation(x, kind):
    return 0.5 * erfc(x) if kind == "gauss" else expit(-x)


def entropy(x, kind):
    if kind == "gauss":
        return np.exp(-x**2) / (2 * np.sqrt(np.pi))
    return entr(expit(x)) + entr(expit(-x))


def smeared(levels, weights, number, sigma, kind):
    """Chemical potential, internal energy and entropy at fixed number."""
    def excess(mu):
        return weights @ occupation((levels - mu) / sigma, kind) - number
    mu = brentq(excess, levels.min() - 20 * sigma,
                levels.max() + 20 * sigma, xtol=1e-13)
    x = (levels - mu) / sigma
    energy = (weights * levels) @ occupation(x, kind)
    return mu, energy, weights @ entropy(x, kind)


# ---- Smooth band: definitions by quadrature against the expansion ----
half_band, mu0 = 3.0, 0.5
dos = Polynomial([0.6, 0.10, -0.03])
count = dos.integ(lbnd=-half_band)
energy_sum = (Polynomial([0, 1]) * dos).integ(lbnd=-half_band)
N0, E0 = count(mu0), energy_sum(mu0)
g, g1, g2 = dos(mu0), dos.deriv()(mu0), dos.deriv(2)(mu0)
nodes, node_weights = np.polynomial.legendre.leggauss(600)
band = half_band * nodes
band_weights = half_band * node_weights * dos(band)
moments = {"gauss": (0.5, 0.75), "fermi": (np.pi**2 / 3, 7 * np.pi**4 / 15)}
print(f"Smooth band: g={g:.4f} /eV, g'={g1:.4f} /eV^2")
print(f"Smooth band: g''={g2:.4f} /eV^3, mu0={mu0:.2f} eV")
for kind, sigma in (("gauss", 0.2), ("fermi", 0.1)):
    M2, M4 = moments[kind]
    reach = 8.0 if kind == "gauss" else 60.0
    for power, value in ((0, 1.0), (2, M2), (4, M4)):
        integral = 2 * quad(lambda t: t**power * kernel(t, kind), 0, reach,
                            epsabs=1e-12, limit=200)[0]
        assert abs(integral - value) < 1e-8
    for x in (-1.3, 0.4, 2.0):
        integral = quad(lambda t: t * kernel(t, kind), x, reach,
                        epsabs=1e-12, limit=200)[0]
        assert abs(integral - entropy(x, kind)) < 1e-9
    # Grand potential as a convolution of its zero-width form.
    x = (band - mu0) / sigma
    omega = band_weights @ ((band - mu0) * occupation(x, kind)
                            - sigma * entropy(x, kind))
    cut = 8.0 if kind == "gauss" else 25.0
    t = cut * nodes
    shifted = mu0 + sigma * t
    omega_zero = energy_sum(shifted) - shifted * count(shifted)
    convolution = (cut * node_weights * kernel(t, kind)) @ omega_zero
    assert abs(omega - convolution) < 1e-8
    mu, E, S = smeared(band, band_weights, N0, sigma, kind)
    F = E - sigma * S
    average_error = (E + F) / 2 - E0
    b = M2**2 * g1**2 / (8 * g) - M4 * g2 / 24
    quadratic = M2 * g * sigma**2 / 2
    shift = -M2 * sigma**2 * g1 / (2 * g)
    assert abs((mu - mu0) / shift - 1) < 0.02
    assert abs((E - E0) / quadratic - 1) < 0.01
    assert abs((F - E0) / -quadratic - 1) < 0.01
    assert abs(average_error / (-b * sigma**4) - 1) < 0.02
    step = 1e-3
    free = []
    for width in (sigma - step, sigma + step):
        _, e, s = smeared(band, band_weights, N0, width, kind)
        free.append(e - width * s)
    assert abs((free[1] - free[0]) / (2 * step) + S) < 1e-5
    print(f"{kind}, sigma={sigma:.1f} eV: mu shift={1e3*(mu-mu0):.4f} meV")
    print(f"  E-E0={1e3*(E-E0):.5f}, F-E0={1e3*(F-E0):.5f} meV")
    print(f"  average-E0={1e3*average_error:.6f} meV")
    print(f"  quartic prediction={-1e3*b*sigma**4:.6f} meV")

# Holding the chemical potential instead of the number spoils cancellation.
sigma = 0.2
x = (band - mu0) / sigma
fixed_mu_error = ((band_weights * band) @ occupation(x, "gauss")
                  - sigma * (band_weights @ entropy(x, "gauss")) / 2 - E0)
assert abs(fixed_mu_error / (mu0 * 0.5 * g1 * sigma**2 / 2) - 1) < 0.03
print(f"Fixed mu, gauss 0.2 eV: average-E0={1e3*fixed_mu_error:.5f} meV")


# ---- Singular densities of states, symmetric about the Fermi level ----
def singular_average_error(density, sigma):
    def integrand(e):
        x = e / sigma
        return 2 * density(e) * (e * occupation(x, "gauss")
                                 - sigma * entropy(x, "gauss") / 2)
    return quad(integrand, 0, 10 * sigma, epsabs=1e-13, limit=300)[0]


sigma = 0.05
log_error = singular_average_error(lambda e: -np.log(e), sigma)
assert abs(log_error / (-sigma**2 / 8) - 1) < 1e-5
root_error = singular_average_error(lambda e: 1 + np.sqrt(e), sigma)
root_formula = 2 / 15 * sigma**2.5 * gamma(7 / 4) / (2 * np.sqrt(np.pi))
assert abs(root_error / root_formula - 1) < 1e-5
print("Singular cases: gauss 0.05 eV; A=1 /eV, W=1 eV;")
print("  g0=1 /eV, a=1 /eV^1.5")
print(f"  logarithm: average-E0={1e3*log_error:.5f} meV")
print(f"  square root: average-E0={1e3*root_error:.5f} meV")

# ---- Self-consistent two-site chain with mean-field repulsion ----
# polarization = electron number on site A minus that on site B.
hop1, hop2, repulsion, chain_number, site_gap = 1.0, 0.7, 2.0, 1.2, 1.0
chain_k = np.pi * (np.arange(600) + 0.5) / 600


def hop_squared(k):
    return hop1**2 + hop2**2 + 2 * hop1 * hop2 * np.cos(k)


def chain_smeared(gap, sigma):
    weights = np.full(2 * len(chain_k), 2 / len(chain_k))

    def evaluate(polarization):
        split = gap + repulsion * polarization / 2
        root = np.sqrt(split**2 / 4 + hop_squared(chain_k))
        levels = np.concatenate((-root, root))
        mu, E, S = smeared(levels, weights, chain_number, sigma, "gauss")
        f = occupation((levels - mu) / sigma, "gauss")
        return E, S, (weights * f) @ (split / (2 * levels))
    pol = brentq(lambda p: evaluate(p)[2] - p, -2, 2, xtol=1e-12)
    E, S, _ = evaluate(pol)
    E -= repulsion * pol**2 / 8
    return E, S, E - sigma * S, pol


def chain_sharp(gap):
    k_fermi = np.pi * chain_number / 2
    k = k_fermi * (nodes + 1) / 2
    weights = node_weights * k_fermi / np.pi

    def root(p, k):
        return np.sqrt((gap + repulsion * p / 2)**2 / 4 + hop_squared(k))

    def mismatch(p):
        split = gap + repulsion * p / 2
        return -weights @ (split / (2 * root(p, k))) - p
    pol = brentq(mismatch, -2, 2, xtol=1e-13)
    energy = -weights @ root(pol, k) - repulsion * pol**2 / 8
    slope = hop1 * hop2 * np.sin(k_fermi) / root(pol, k_fermi)
    return energy, 2 / (np.pi * slope)


chain_E0, chain_g = chain_sharp(site_gap)
chain_errors = []
print(f"Chain: hops={hop1:.1f}, {hop2:.1f}; U={repulsion:.1f} eV")
print(f"Chain: site gap={site_gap:.1f} eV, N={chain_number:.1f}")
print(f"Chain: self-consistent g={chain_g:.4f} /eV")
for sigma in (0.04, 0.08):
    E, S, F, pol = chain_smeared(site_gap, sigma)
    chain_errors.append((E + F) / 2 - chain_E0)
    assert abs((F - chain_E0) / (-chain_g * sigma**2 / 4) - 1) < 0.03
    print(f"  sigma={sigma:.2f} eV: F-E0={1e3*(F-chain_E0):.5f} meV")
    print(f"    average-E0={1e3*chain_errors[-1]:.6f} meV")
exponent = np.log2(chain_errors[1] / chain_errors[0])
assert abs(exponent - 4) < 0.15
step = 1e-3
low, high = (chain_smeared(site_gap, sigma + d) for d in (-step, step))
assert abs((high[2] - low[2]) / (2 * step) + S) < 1e-5
low, high = (chain_smeared(site_gap + d, sigma) for d in (-step, step))
slope_F = (high[2] - low[2]) / (2 * step)
slope_average = (high[0] + high[2] - low[0] - low[2]) / (4 * step)
assert abs(slope_F - pol / 2) < 1e-6
assert abs(slope_average - pol / 2) > 1e-5
print(f"Chain: error exponent={exponent:.3f}")
print(f"Chain: dF/dgap={slope_F:.6f}, HF={pol/2:.6f}")
print(f"Chain: d(average)/dgap={slope_average:.6f}")

# ---- Tight-binding p bands with the structure of fcc lead ----
pp_sigma, pp_pi, spin_orbit = 1.2, -0.1, 1.0
s_level, ss_hop, sp_hop, lattice = -8.0, -0.3, 0.8, 5.0


def lead_levels(mesh, coupling, with_s=False):
    """Levels and weights on a cubic-symmetric, half-shifted k mesh."""
    i, j, l = np.indices((mesh, mesh, mesh)).reshape(3, -1)
    keep = (i >= j) & (j >= l)
    i, j, l = i[keep], j[keep], l[keep]
    copies = np.array([6, 3, 1])[(i == j).astype(int) + (j == l)]
    k = (np.stack((i, j, l), axis=1) + 0.5) / mesh
    H = np.zeros((len(k), 4, 4), complex)
    H[:, 0, 0] = s_level
    for a, c in ((0, 1), (0, 2), (1, 2)):
        for sign_a in (-1, 1):
            for sign_c in (-1, 1):
                R = np.zeros(3)
                R[a], R[c] = sign_a, sign_c
                d = R / np.sqrt(2)
                hop = np.zeros((4, 4))
                hop[0, 0] = ss_hop
                hop[0, 1:], hop[1:, 0] = sp_hop * d, -sp_hop * d
                hop[1:, 1:] = (pp_pi * np.eye(3)
                               + (pp_sigma - pp_pi) * np.outer(d, d))
                H += np.exp(1j * np.pi * (k @ R))[:, None, None] * hop
    L = np.zeros((3, 4, 4), complex)
    for a in range(3):
        p, q = (a + 1) % 3, (a + 2) % 3
        L[a, p + 1, q + 1], L[a, q + 1, p + 1] = -1j, 1j
    if not with_s:
        H, L = H[:, 1:, 1:], L[:, 1:, 1:]
    pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                      [[1, 0], [0, -1]]])
    coupling_matrix = coupling / 2 * sum(np.kron(pauli[a], L[a])
                                         for a in range(3))
    if not with_s:
        expected = coupling * np.array([-1, -1, 0.5, 0.5, 0.5, 0.5])
        assert np.allclose(np.linalg.eigvalsh(coupling_matrix), expected)
    size = H.shape[1]
    full = np.zeros((len(k), 2 * size, 2 * size), complex)
    full[:, :size, :size] = H
    full[:, size:, size:] = H
    levels = np.linalg.eigvalsh(full + coupling_matrix)
    weights = np.repeat(copies / mesh**3, 2 * size)
    levels = levels.ravel()
    order = np.argsort(levels)
    return levels[order], weights[order]


def sharp_filling(levels, weights, number):
    total = np.cumsum(weights)
    last = np.searchsorted(total, number)
    below = total[last - 1]
    energy = (weights[:last] @ levels[:last]
              + (number - below) * levels[last])
    fermi, window = levels[last], 0.2
    inside = np.abs(levels - fermi) < window
    return energy, fermi, weights[inside].sum() / (2 * window)


def errors(levels, weights, number, sigma, kind, reference):
    _, E, S = smeared(levels, weights, number, sigma, kind)
    return np.array([E, E - sigma * S, E - sigma * S / 2]) - reference


levels, weights = lead_levels(64, spin_orbit)
lead_E0, lead_fermi, lead_g = sharp_filling(levels, weights, 2)
check_E0 = sharp_filling(*lead_levels(48, spin_orbit), 2)[0]
assert abs(lead_E0 - check_E0) < 2e-4
print(f"Lead model: pp sigma={pp_sigma:.1f}, pp pi={pp_pi:.1f} eV")
print(f"Lead model: spin-orbit={spin_orbit:.1f} eV, N=2, a={lattice:.1f} A")
print(f"  E0={lead_E0:.6f} eV/atom, Fermi level={lead_fermi:.4f} eV")
print(f"  g={lead_g:.4f} /eV/atom (window +-0.2 eV)")
print(f"  E0 change, mesh 48 to 64={1e3*(lead_E0-check_E0):.5f} meV")
print("Lead errors in meV/atom: E, F, average")
for kind, sigma in (("gauss", 0.1), ("gauss", 0.2), ("gauss", 0.4),
                    ("fermi", 0.1)):
    result = errors(levels, weights, 2, sigma, kind, lead_E0)
    print(f"  {kind} {sigma:.1f} eV:", *(f"{1e3*v:.4f}" for v in result))
    if kind == "gauss" and sigma == 0.2:
        main = result
        # Ten percent allows for band-edge kinks inside the smearing window.
        assert abs(main[1] / (-lead_g * sigma**2 / 4) - 1) < 0.10
        assert abs(main[2]) < 0.2 * abs(main[1])
hartree = constants.value("Hartree energy in eV")
print(f"  gauss 0.2 eV: F error={main[1]/hartree:.4e} hartree")
print(f"  formula -g*sigma^2/4={-1e3*lead_g*0.04/4:.4f} meV")

print("Coarse meshes, gauss 0.2 eV, errors in meV/atom:")
for mesh in (6, 10, 16):
    coarse = lead_levels(mesh, spin_orbit)
    sharp_error = sharp_filling(*coarse, 2)[0] - lead_E0
    average = errors(*coarse, 2, 0.2, "gauss", lead_E0)[2]
    spacing = 2 * np.pi / (lattice * mesh)
    print(f"  dk={spacing:.4f} /A: sharp={1e3*sharp_error:.4f},"
          f" average={1e3*average:.4f}")

print("Neglected effects, gauss 0.2 eV, errors in meV/atom:")
print(f"  s level={s_level:.1f}, ss={ss_hop:.1f}, sp={sp_hop:.1f} eV")
for label, coupling, with_s, number in (("no spin-orbit", 0.0, False, 2),
                                        ("s band added", spin_orbit, True, 4)):
    other = lead_levels(48, coupling, with_s)
    reference, _, other_g = sharp_filling(*other, number)
    result = errors(*other, number, 0.2, "gauss", reference)
    print(f"  {label}: g={other_g:.4f} /eV, F={1e3*result[1]:.4f},"
          f" average={1e3*result[2]:.4f}")
thermal = constants.k * 300 / constants.e
thermal_free = -np.pi**2 / 6 * lead_g * thermal**2
print(f"  300 K: kT={1e3*thermal:.3f} meV, F-E0={1e3*thermal_free:.4f} meV")
print("finished without a failed check")
```

Output:

```
Smooth band: g=0.6425 /eV, g'=0.0700 /eV^2
Smooth band: g''=-0.0600 /eV^3, mu0=0.50 eV
gauss, sigma=0.2 eV: mu shift=-1.0906 meV
  E-E0=6.41485, F-E0=-6.42162 meV
  average-E0=-0.003382 meV
  quartic prediction=-0.003381 meV
fermi, sigma=0.1 eV: mu shift=-1.7951 meV
  E-E0=10.53150, F-E0=-10.55630 meV
  average-E0=-0.012399 meV
  quartic prediction=-0.012396 meV
Fixed mu, gauss 0.2 eV: average-E0=0.34700 meV
Singular cases: gauss 0.05 eV; A=1 /eV, W=1 eV;
  g0=1 /eV, a=1 /eV^1.5
  logarithm: average-E0=-0.31250 meV
  square root: average-E0=0.01932 meV
Chain: hops=1.0, 0.7; U=2.0 eV
Chain: site gap=1.0 eV, N=1.2
Chain: self-consistent g=1.0406 /eV
  sigma=0.04 eV: F-E0=-0.41639 meV
    average-E0=0.000157 meV
  sigma=0.08 eV: F-E0=-1.66744 meV
    average-E0=0.002554 meV
Chain: error exponent=4.028
Chain: dF/dgap=-0.144174, HF=-0.144174
Chain: d(average)/dgap=-0.143990
Lead model: pp sigma=1.2, pp pi=-0.1 eV
Lead model: spin-orbit=1.0 eV, N=2, a=5.0 A
  E0=-6.280453 eV/atom, Fermi level=-0.9964 eV
  g=0.4951 /eV/atom (window +-0.2 eV)
  E0 change, mesh 48 to 64=0.04007 meV
Lead errors in meV/atom: E, F, average
  gauss 0.1 eV: 1.2468 -1.2409 0.0029
  gauss 0.2 eV: 4.9756 -4.9713 0.0022
  gauss 0.4 eV: 19.8547 -19.8897 -0.0175
  fermi 0.1 eV: 8.1811 -8.1796 0.0007
  gauss 0.2 eV: F error=-1.8269e-04 hartree
  formula -g*sigma^2/4=-4.9511 meV
Coarse meshes, gauss 0.2 eV, errors in meV/atom:
  dk=0.2094 /A: sharp=4.5232, average=2.4211
  dk=0.1257 /A: sharp=0.3573, average=0.3831
  dk=0.0785 /A: sharp=-0.0037, average=-0.1663
Neglected effects, gauss 0.2 eV, errors in meV/atom:
  s level=-8.0, ss=-0.3, sp=0.8 eV
  no spin-orbit: g=0.4621 /eV, F=-4.6090, average=-0.0070
  s band added: g=0.6419 /eV, F=-6.3864, average=-0.0646
  300 K: kT=25.852 meV, F-E0=-0.5443 meV
finished without a failed check
```
